# Linear bound on height variance in mound growth without slope selection: verification in Python

```python
# RESULT UNDER TEST
# Periodic growth h_t = -div[grad h/(1+|grad h|^2)] - Laplacian^2 h obeys
#   V(t) < V(0) + 2 t  for t > 0,  V = box average of (h - mean h)^2.
# Balance: dV/dt = 2 <s^2/(1+s^2)> - 2 <(Laplacian h)^2>,  s = |grad h|.
# Dimensional form: H_T = -div[nu grad H/(1+|grad H|^2/m0^2)] - K Laplacian^2 H,
#   W^2(T) <= W^2(0) + 2 nu m0^2 T,  W = rms roughness.
# R growth rate, a layer height, l_D diffusion length, l_ES barrier length.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import simpson, solve_ivp

rng = np.random.default_rng(7)


def wavenumbers(shape, box):
    full, deriv = [], []
    for n, length in zip(shape, box):
        k = 2*np.pi*np.fft.fftfreq(n, length/n)
        kd = k.copy()
        if n % 2 == 0:
            kd[n//2] = 0.0      # odd derivatives drop the Nyquist mode
        full.append(k)
        deriv.append(kd)
    k2 = full[0][:, None]**2 + full[1][None, :]**2
    return k2, 1j*deriv[0][:, None], 1j*deriv[1][None, :]


def evolve(h0, box, t_end, dt):
    """Fourth-order exponential Runge-Kutta, Fourier collocation."""
    k2, ikx, iky = wavenumbers(h0.shape, box)
    lin = -k2**2
    circle = np.exp(1j*np.pi*(np.arange(1, 33) - 0.5)/32)
    z = dt*lin[..., None] + circle
    ez = np.exp(z)
    q = dt*np.mean((np.exp(z/2) - 1)/z, axis=-1).real
    f1 = dt*np.mean((-4 - z + ez*(4 - 3*z + z**2))/z**3, axis=-1).real
    f2 = dt*np.mean((2 + z + ez*(z - 2))/z**3, axis=-1).real
    f3 = dt*np.mean((-4 - 3*z - z**2 + ez*(4 - z))/z**3, axis=-1).real
    e1, e2 = np.exp(dt*lin), np.exp(dt*lin/2)

    def nonlinear(v):
        gx = np.fft.ifft2(ikx*v).real
        gy = np.fft.ifft2(iky*v).real
        s2 = gx**2 + gy**2
        w = 1/(1 + s2)
        out = -(ikx*np.fft.fft2(gx*w) + iky*np.fft.fft2(gy*w))
        return out, np.mean(s2*w)

    v = np.fft.fft2(h0)
    steps = int(round(t_end/dt))
    var, gain, loss = [], [], []
    for i in range(steps + 1):
        nv, g = nonlinear(v)
        var.append(np.var(np.fft.ifft2(v).real))
        gain.append(g)
        loss.append(np.sum(k2**2*np.abs(v)**2)/h0.size**2)
        if i == steps:
            break
        va = e2*v + q*nv
        na = nonlinear(va)[0]
        vb = e2*v + q*na
        nb = nonlinear(vb)[0]
        vc = e2*va + q*(2*nb - nv)
        nc = nonlinear(vc)[0]
        v = e1*v + f1*nv + 2*f2*(na + nb) + f3*nc
    times = dt*np.arange(steps + 1)
    return times, np.array(var), np.array(gain), np.array(loss), np.fft.ifft2(v).real


# --- properties of the slope-dependent current F(p) = p/(1+|p|^2)
scale = 10**rng.uniform(-2, 1.5, (100000, 1))
p = scale*rng.normal(size=(100000, 2))
r = p + 10**rng.uniform(-2, 1, (100000, 1))*rng.normal(size=(100000, 2))


def current(u):
    return u/(1 + np.sum(u**2, axis=1, keepdims=True))


ratio = np.linalg.norm(current(p) - current(r), axis=1)/np.linalg.norm(p - r, axis=1)
lipschitz = ratio.max()
assert 0.99 < lipschitz <= 1 + 1e-10
assert np.linalg.norm(current(p), axis=1).max() <= 0.5 + 1e-12

# --- smoothing strength of the linear kernel
kk = np.linspace(0, 6, 600001)
for tau in (0.05, 0.4, 2.0):
    assert abs(np.max(kk**2*np.exp(-tau*kk**4)) - (2*np.e*tau)**-0.5) < 1e-7

# --- variance rate from the definition 2<h h_t> on a fixed two-dimensional field
x, y = sp.symbols('x y', real=True)
h_sym = 1.3*sp.sin(x) + 0.8*sp.cos(x + 2*y) + 0.5*sp.sin(3*y)
hx, hy = sp.diff(h_sym, x), sp.diff(h_sym, y)
lap = sp.diff(h_sym, x, 2) + sp.diff(h_sym, y, 2)
den = 1 + hx**2 + hy**2
h_t = (-sp.diff(hx/den, x) - sp.diff(hy/den, y)
       - sp.diff(lap, x, 2) - sp.diff(lap, y, 2))
grid = 2*np.pi*np.arange(256)/256
X, Y = np.meshgrid(grid, grid, indexing='ij')
hv, htv, hxv, hyv, lapv = [sp.lambdify((x, y), e, 'numpy')(X, Y)
                           for e in (h_sym, h_t, hx, hy, lap)]
rate_definition = 2*np.mean(hv*htv)
s2v = hxv**2 + hyv**2
rate_balance = 2*np.mean(s2v/(1 + s2v)) - 2*np.mean(lapv**2)
assert abs(np.mean(htv)) < 1e-7          # mean height is conserved
assert abs(rate_definition - rate_balance) < 1e-7

# --- steep, long sine: the rate comes close to 2
M, k = 50.0, 0.004
n = 2048
phase = 2*np.pi*np.arange(n)/n
hs = M/k*np.sin(phase)
m, mx = M*np.cos(phase), -M*k*np.sin(phase)
ht = -mx*(1 - m**2)/(1 + m**2)**2 - M*k**3*np.sin(phase)
steep_direct = 2*np.mean(hs*ht)
steep_formula = 2*(1 - 1/np.sqrt(1 + M**2)) - M**2*k**2
assert abs(steep_direct - steep_formula) < 1e-6
ts, vs, _, _, _ = evolve(hs[:, None], (2*np.pi/k, 1.0), 2.0, 0.1)
steep_run = (vs[-1] - vs[0])/ts[-1]
assert 1.85 < steep_run < 2.0
assert np.all(vs[1:] < vs[0] + 2*ts[1:])

# --- small one-dimensional box: saturation, and dimensional finite differences
k1 = 0.5
L1 = 2*np.pi/k1


def start(u):
    return 0.5*np.cos(k1*u) + 0.2*np.sin(2*k1*u)


x1 = L1*np.arange(64)/64
t1, v1, g1, c1, _ = evolve(start(x1)[:, None], (L1, 1.0), 60.0, 0.05)
decay = np.exp(-2*k1**4*t1)
box_bound = v1[0]*decay + (1 - decay)/k1**4
assert np.all(v1 <= box_bound + 1e-10)
assert np.all(v1[1:] < v1[0] + 2*t1[1:])

nu_t, K_t, m0_t = 0.3, 2.0, 0.1          # generic values for the scaling test
len_t, time_t = np.sqrt(K_t/nu_t), K_t/nu_t**2
nfd = 128
dx = L1*len_t/nfd


def second(u):
    return (np.roll(u, -1) - 2*u + np.roll(u, 1))/dx**2


def rhs_fd(_, H):
    slope = (np.roll(H, -1) - H)/dx
    J = nu_t*slope/(1 + (slope/m0_t)**2)
    return -(J - np.roll(J, 1))/dx - K_t*second(second(H))


H0 = m0_t*len_t*start(L1*np.arange(nfd)/nfd)
check_times = np.array([10.0, 40.0])
sol = solve_ivp(rhs_fd, (0, 40*time_t), H0, method='BDF', rtol=1e-6, atol=1e-8,
                t_eval=check_times*time_t)
assert sol.success
for j, tc in enumerate(check_times):
    v_fd = np.var(sol.y[:, j])
    v_sp = v1[int(round(tc/0.05))]*(m0_t*len_t)**2
    assert abs(v_fd/v_sp - 1) < 0.01     # second-order grid error
    assert v_fd < np.var(H0) + 2*nu_t*m0_t**2*tc*time_t

# --- linear growth rate k^2 - k^4
tl, vl, _, _, _ = evolve(1e-5*np.cos(k1*x1)[:, None], (L1, 1.0), 4.0, 0.05)
assert abs(np.log(vl[-1]/vl[0])/(2*tl[-1]) - (k1**2 - k1**4)) < 1e-6


# --- uphill current on one terrace, from a finite-difference diffusion problem
def terrace_current(width, l_es, rate, diff=1.0, n=200):
    d = width/n
    A = np.zeros((n, n))
    b = np.full(n, -rate*d**2/diff)
    for i in range(n):                   # density vanishes at the ascending step
        A[i, i] = -2
        if i > 0:
            A[i, i-1] = 1
        if i < n-1:
            A[i, i+1] = 1
    A[-1, -2] = 2                        # barrier condition at the descending edge
    A[-1, -1] = -2 - 2*d/l_es
    return diff*np.linalg.solve(A, b)[-1]/width


for w, le in ((1.0, 0.3), (5.0, 50.0), (2.0, 1e7)):
    assert abs(terrace_current(w, le, 0.7)/(0.35*w/(1 + w/le)) - 1) < 1e-6

# --- worked example: chosen inputs, l_D and K assumed; not a prediction for Pt(111)
a, nn = 0.227, 0.277                     # layer height, atom spacing (nm)
temperature, barrier = 440.0, 0.20       # K, eV
layers_per_s, l_D, layers = 0.01, 5.0, 150.0
R = layers_per_s*a
m0 = a/l_D
nu = R*a/(2*m0**2)
K = nu*l_D**2
L0, t0 = np.sqrt(K/nu), K/nu**2
h_unit = m0*L0
T_end = layers/layers_per_s
N, box = 80, 16*np.pi
k2, ikx, iky = wavenumbers((N, N), (box, box))
noise = np.fft.fft2(rng.normal(size=(N, N)))
noise[(k2 > 1.2**2) | (k2 == 0)] = 0
h0 = np.fft.ifft2(noise).real
W0 = 0.3*a
h0 *= W0/h_unit/np.std(h0)
t, V, gain, loss, h_end = evolve(h0, (box, box), T_end/t0, 0.1)
balance = simpson(2*(gain - loss), x=t)
assert abs(V[-1] - V[0] - balance) < 1e-3*V[-1]
assert np.all(V[1:] < V[0] + 2*t[1:])
v_end = np.fft.fft2(h_end)
tail = np.abs(v_end[k2 > (0.9*np.pi*N/box)**2]).max()/np.abs(v_end).max()
assert tail < 1e-3                       # the grid resolves the surface

# --- sizes of neglected effects for the same numbers
kT = constants.k*temperature/constants.e
l_ES = nn*(np.exp(barrier/kT) - 1)
barrier_factor = terrace_current(l_D, l_ES, R)/(R*l_D/2)
noise_share = (np.sqrt(3)/2*nn**2)/l_D**2
W_end = h_unit*np.sqrt(V[-1])
layer_share = (a**2/4)/W_end**2
s2 = np.fft.ifft2(ikx*v_end).real**2 + np.fft.ifft2(iky*v_end).real**2
slope_max = m0*np.sqrt(s2.max())
lap_H = m0/L0*np.fft.ifft2(-k2*v_end).real
g_asym = R*l_D**2/2/(1 + s2)             # rough symmetry-breaking current -grad g
asym_cap = 2*np.mean(np.abs(lap_H)*g_asym)/(R*a)
asym_net = 2*np.mean(lap_H*g_asym)/(R*a)

print("GENERAL TESTS (dimensionless)")
print(f"largest sampled Lipschitz ratio of F: {lipschitz:.4f}")
print(f"test field, dV/dt from definition: {rate_definition:.6f}")
print(f"test field, dV/dt from balance: {rate_balance:.6f}")
print(f"steep sine: slope amplitude M = {M:.0f}, wavenumber k = {k:.3f}")
print(f"steep sine, initial dV/dt: {steep_formula:.4f}")
print(f"steep sine, mean dV/dt over t = {ts[-1]:.0f}: {steep_run:.4f}")
print(f"small box: k1 = {k1:.1f}, V(0) = {v1[0]:.4f}, end time = {t1[-1]:.0f}")
print(f"small box: V(end) = {v1[-1]:.3f}, box bound = {box_bound[-1]:.3f}")
print(f"small box: linear bound V(0)+2t = {v1[0] + 2*t1[-1]:.2f}")
print("EXAMPLE, chosen inputs, not a prediction for Pt(111)")
print(f"layer height a = {a:.3f} nm, atom spacing = {nn:.3f} nm")
print(f"temperature = {temperature:.0f} K, step-edge barrier = {barrier:.2f} eV")
print(f"deposition = {layers_per_s:.3f} layers/s, R = {R:.5f} nm/s")
print(f"diffusion length l_D = {l_D:.1f} nm, slope scale m0 = {m0:.4f}")
print(f"nu = {nu:.4f} nm^2/s, K = {K:.3f} nm^4/s")
print(f"length unit = {L0:.2f} nm, time unit = {t0:.1f} s")
print(f"height unit = {h_unit:.3f} nm, box side = {box*L0:.1f} nm")
print(f"fastest-growing wavelength = {2*np.pi*np.sqrt(2)*L0:.1f} nm")
print(f"initial roughness W0 = {W0:.4f} nm")
print(f"bound on variance growth 2 nu m0^2 = {2*nu*m0**2:.3e} nm^2/s")
for th in (10, 50, 100, 150):
    i = int(round(th/layers_per_s/t0/0.1))
    W = h_unit*np.sqrt(V[i])
    Wb = np.sqrt(W0**2 + 2*nu*m0**2*th/layers_per_s)
    print(f"{th:4d} layers: W = {W:.3f} nm, bound = {Wb:.3f} nm")
print(f"total time = {T_end:.0f} s = {T_end/3600:.2f} h")
print(f"final gain <s^2/(1+s^2)> = {gain[-1]:.4f}, loss = {loss[-1]:.4f}")
print(f"variance rise = {V[-1]-V[0]:.4f}, integrated balance = {balance:.4f} (scaled)")
print(f"spectral tail / largest mode = {tail:.1e}")
print("NEGLECTED EFFECTS")
print(f"barrier length l_ES = {l_ES:.1f} nm")
print(f"uphill current / strong-barrier value at l_D = {barrier_factor:.3f}")
print(f"deposition noise / bound rate, l_D cells = {noise_share:.4f}")
print(f"largest single-layer variance / W^2 at end = {layer_share:.4f}")
print(f"largest slope = {slope_max:.3f}, narrowest terrace = {a/slope_max:.2f} nm")
print(f"symmetry-breaking term / bound rate: cap = {asym_cap:.3f}")
print(f"symmetry-breaking term / bound rate: net = {asym_net:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
GENERAL TESTS (dimensionless)
largest sampled Lipschitz ratio of F: 1.0000
test field, dV/dt from definition: -36.625132
test field, dV/dt from balance: -36.625132
steep sine: slope amplitude M = 50, wavenumber k = 0.004
steep sine, initial dV/dt: 1.9200
steep sine, mean dV/dt over t = 2: 1.9206
small box: k1 = 0.5, V(0) = 0.1450, end time = 60
small box: V(end) = 9.243, box bound = 15.991
small box: linear bound V(0)+2t = 120.14
EXAMPLE, chosen inputs, not a prediction for Pt(111)
layer height a = 0.227 nm, atom spacing = 0.277 nm
temperature = 440 K, step-edge barrier = 0.20 eV
deposition = 0.010 layers/s, R = 0.00227 nm/s
diffusion length l_D = 5.0 nm, slope scale m0 = 0.0454
nu = 0.1250 nm^2/s, K = 3.125 nm^4/s
length unit = 5.00 nm, time unit = 200.0 s
height unit = 0.227 nm, box side = 251.3 nm
fastest-growing wavelength = 44.4 nm
initial roughness W0 = 0.0681 nm
bound on variance growth 2 nu m0^2 = 5.153e-04 nm^2/s
  10 layers: W = 0.110 nm, bound = 0.721 nm
  50 layers: W = 0.398 nm, bound = 1.607 nm
 100 layers: W = 0.577 nm, bound = 2.271 nm
 150 layers: W = 0.705 nm, bound = 2.781 nm
total time = 15000 s = 4.17 h
final gain <s^2/(1+s^2)> = 0.6253, loss = 0.5638
variance rise = 9.5655, integrated balance = 9.5655 (scaled)
spectral tail / largest mode = 3.7e-06
NEGLECTED EFFECTS
barrier length l_ES = 53.8 nm
uphill current / strong-barrier value at l_D = 0.915
deposition noise / bound rate, l_D cells = 0.0027
largest single-layer variance / W^2 at end = 0.0259
largest slope = 0.117, narrowest terrace = 1.94 nm
symmetry-breaking term / bound rate: cap = 0.259
symmetry-breaking term / bound rate: net = -0.0115
ALL CHECKS PASSED
```
